# Langevin Capture of Argon Atoms by Argon Ions

## Problem

An Ar⁺ ion moves through argon gas. The polarizability volume of the atom is $1.64$ Å³ and the atomic mass of argon is $39.948$ u.

(a) Find the long-range interaction energy of the ion and the atom.

(b) Find the largest impact parameter for which the pair passes the centrifugal barrier.

(c) Derive the capture coefficient, which is the relative speed times the capture cross section, and evaluate it in cm³/s.

(d) For gas and ions at 300 K and a pressure of 10 mTorr, find the capture frequency of one ion, and judge whether the assumptions hold.

Hartree atomic units ($\hbar=m_e=e=4\pi\varepsilon_0=1$) are used in the derivation. "Capture" means passage over the barrier to small separation. What happens afterwards, such as charge transfer or deflection, is a separate question.

The assumptions are classical motion, a spherical atom, an ion acting as a point charge, and no repulsion or electron exchange at or outside the barrier.

## Hints

1. The ion's field creates the dipole that it then attracts. Polarizing the atom costs energy, so the interaction energy is not simply minus dipole times field.
2. Work with the relative coordinate. Conservation of angular momentum turns the problem into motion along $r$ in an effective potential.
3. The pair is captured if the top of this potential lies below the energy of relative motion.
4. Write the energy in terms of the speed before inserting any numbers.
5. Two bodies of equal mass have a reduced mass of half that mass.

## Solution

### (a) The attraction

At distance $r$ the ion produces the field $F=1/r^2$. If $r$ is large compared with the atom, the field is nearly uniform across it. A dipole $p$ in this field has energy $-pF$, and creating it in an atom of polarizability $\alpha$ costs $p^2/(2\alpha)$:

$$
\mathcal E(p)=-pF+\frac{p^2}{2\alpha}.
$$

The atom adjusts to the minimum, where $-F+p/\alpha=0$, so $p=\alpha F$. Then

$$
V(r)=-\alpha F^2+\tfrac12\alpha F^2=-\tfrac12\alpha F^2=-\frac{\alpha}{2r^4}.
$$

The cost of polarization removes half of the energy $-pF$. The adjustment is taken to be immediate because the nuclei move slowly compared with the electrons.

### (b) The barrier

Let $\mu$ be the reduced mass, $v$ the relative speed at large distance, $b$ the impact parameter and $E=\tfrac12\mu v^2$. The angular momentum is $L=\mu vb$, so the energy of the transverse motion is

$$
\frac{L^2}{2\mu r^2}=\frac{\mu^2v^2b^2}{2\mu r^2}=\frac{Eb^2}{r^2}.
$$

Energy conservation leaves for the radial motion

$$
\tfrac12\mu\dot r^2=E-U(r),\qquad
U(r)=\frac{Eb^2}{r^2}-\frac{\alpha}{2r^4}.
$$

For $b>0$, $U$ is positive at large $r$, where the first term dominates, and tends to $-\infty$ at small $r$. Its stationary point follows from

$$
U'(r)=-\frac{2Eb^2}{r^3}+\frac{2\alpha}{r^5}=0
\quad\Rightarrow\quad r_m^2=\frac{\alpha}{Eb^2}.
$$

There is one such point, and it is a maximum. Its height is

$$
U(r_m)=Eb^2\,\frac{Eb^2}{\alpha}-\frac{\alpha}{2}\,\frac{E^2b^4}{\alpha^2}
=\frac{E^2b^4}{2\alpha}.
$$

The pair passes if $U(r_m)<E$, that is, if $b^4<2\alpha/E$. The limiting impact parameter is therefore

$$
b_c=\left(\frac{2\alpha}{E}\right)^{1/4}.
$$

At this limit $\alpha/E=b_c^4/2$, so the barrier lies at

$$
r_c^2=\frac{\alpha}{Eb_c^2}=\frac{b_c^2}{2},\qquad r_c=\frac{b_c}{\sqrt2}.
$$

The potential must be right down to $r_c$. Closer in, its details do not affect whether the barrier has been passed.

### (c) The capture coefficient

All impact parameters below $b_c$ lead to capture, so

$$
\sigma=\pi b_c^2=\pi\sqrt{\frac{2\alpha}{E}}
=\pi\sqrt{\frac{4\alpha}{\mu v^2}}
=\frac{2\pi}{v}\sqrt{\frac{\alpha}{\mu}}.
$$

Multiplication by $v$ gives

$$
k=v\sigma=2\pi\sqrt{\frac{\alpha}{\mu}}.
$$

A slow pair meets less often but is captured from farther away, and for an $r^{-4}$ attraction the two effects cancel. Since $k$ does not contain $v$, its average over any speed distribution is the same number. Within this model it does not depend on temperature.

In SI units, with polarizability volume $\alpha'$, the attraction is $-\alpha' e^2/(8\pi\varepsilon_0r^4)$. Replacing $\alpha$ by $\alpha' e^2/(4\pi\varepsilon_0)$ gives

$$
k=2\pi e\sqrt{\frac{\alpha'}{4\pi\varepsilon_0\mu}}.
$$

For the numbers, $1.64$ Å³ divided by the cube of the Bohr radius gives $\alpha=11.067$. Half of $39.948$ u is $\mu=36410.4$ electron masses. Hence

$$
k=2\pi\sqrt{\frac{11.067}{36410.4}}=0.10954\ \text{a.u.}
$$

One atomic unit of $k$ is $6.12616\times10^{-9}$ cm³/s, so

$$
k=0.10954\times6.12616\times10^{-9}\ \text{cm}^3/\text{s}
\approx6.7\times10^{-10}\ \text{cm}^3/\text{s}.
$$

Using the full atomic mass for $\mu$ would divide this by $\sqrt2$ and give $4.7\times10^{-10}$ cm³/s.

The barrier argument was tested by integrating trajectories in the $r^{-4}$ potential and sorting them into those that reach the centre and those that escape. At 0.5, 1 and 2 times the mean thermal speed, the limiting impact parameter gave $6.711\times10^{-10}$ cm³/s each time, the value of the formula to the digits shown.

### (d) Thermal ions at 10 mTorr

At 300 K the mean relative speed is $v=\sqrt{8k_BT/(\pi\mu)}=563.9$ m/s. The energy at this speed is $0.0329$ eV. From $k=v\pi b_c^2$,

$$
b_c=\sqrt{\frac{k}{\pi v}}
=\sqrt{\frac{6.711\times10^{-16}\ \text{m}^3/\text{s}}{\pi\times563.9\ \text{m/s}}}
=0.615\ \text{nm},
$$

and $r_c=b_c/\sqrt2=0.435$ nm. The cross section is $1.190$ nm². The gas density is $n=p/(k_BT)=3.219\times10^{14}$ cm⁻³, so the capture frequency is

$$
\nu=nk=3.219\times10^{14}\times6.711\times10^{-10}\ \text{s}^{-1}
=2.16\times10^5\ \text{s}^{-1}.
$$

The mean speed divided by this frequency is $2.6$ mm.

**Classical motion.** The angular momentum at $b_c$ is $109\,\hbar$. Replacing the area $\pi b_c^2$ by a sum over whole angular momenta, with every wave below the limit fully captured, changes $k$ by $-0.29$ percent at this speed. The number of captured waves changes in whole steps, so with changing speed this figure swings within about $\pm1/109$, or $\pm0.9$ percent. Tunnelling and reflection at the barrier, and the symmetry of identical nuclei, are left out.

In the cold limit the classical picture fails. Since $L_c=\mu vb_c$ scales as $E^{1/2}E^{-1/4}=E^{1/4}$, it falls to about $\hbar$ when $E$ is lower by a factor of $109^4$, near $10^{-10}$ eV. That is far below any energy in a processing plasma.

**Size of the atom.** In the Hartree–Fock approximation the rms radius of the argon 3p orbital is $0.096$ nm. Two such radii make $0.192$ nm, well inside $r_c$ for thermal ions. At $b=b_c$ the barrier radius obeys $r_c^4=\alpha/(2E)$, so it shrinks as the energy rises. It reaches two rms radii at $0.86$ eV of relative energy, a rough upper limit set by the size of the atom alone. For this pair, electron exchange spoils the formula at lower energies already. Variation 1 shows how the attraction itself departs from $r^{-4}$.

**Electron exchange.** An electron can also pass from the atom to the ion without capture. Variation 2 estimates how often this happens. It also shows that the exchange coupling is not small at the thermal barrier, so the assumption of no exchange does not hold there. For argon ions in argon, the $k$ and $\nu$ found above are therefore Langevin reference values, not accurate capture rates.

## Variation 1: a stronger attraction near the atom

*The attraction is changed to $V(r)=-(\alpha/2r^4)[1+\delta(r)]$ with small $\delta$. How much does $k$ change?*

The pair passes if $E-Eb^2/r^2-V(r)>0$ at every $r$ on the way in. Multiplying by $r^2/E$ gives $b^2<r^2(1-V/E)$, so

$$
b_c^2=\min_r\; r^2\left[1-\frac{V(r)}{E}\right].
$$

For $\delta=0$ the function is $r^2+\alpha/(2Er^2)$. Its derivative vanishes at $r_c^4=\alpha/(2E)$, where both terms equal $r_c^2$ and the sum is $2r_c^2$, as before. With $\delta$ present the minimum moves slightly, but the function is flat there, so the move matters only in second order. To first order,

$$
b_c^2\approx r_c^2+r_c^2[1+\delta(r_c)]
=2r_c^2\left[1+\tfrac12\delta(r_c)\right].
$$

Thus $k$ changes by the fraction $\delta(r_c)/2$.

To size $\delta$, a unit point charge was placed beside an argon atom treated in the Hartree–Fock approximation with the aug-cc-pVTZ basis. This atom has a polarizability of $1.547$ Å³, about 6 percent below the given value. With the charge at $1.588$ nm, the energy divided by $-\alpha/(2r^4)$, using the atom's own $\alpha$, is $1.0039$, which confirms the law and its factor of one half. At $r=0.435$ nm the ratio is $1.071$, so $\delta\approx0.071$, and the first-order result predicts a rise in $k$ of about 3.6 percent. Full minimization on the computed potential gives 3.4 percent, relative to the Langevin value with the same polarizability.

The correction makes $k$ depend weakly on energy, because $r_c$ does. The estimate is not converged in the basis: the larger aug-cc-pVQZ basis raises $\delta$ at this distance by about a quarter. Dispersion, electron correlation and the internal structure of the ion are not included.

## Variation 2: a 10 eV ion in the sheath

*An ion accelerated to 10 eV meets an atom at rest in the same gas. Does capture still describe its collisions?*

With $\mu$ equal to half the atomic mass, the relative energy is half the ion's energy, $5.0$ eV. Since $r_c\propto E^{-1/4}$,

$$
r_c=0.435\ \text{nm}\times\left(\frac{0.0329}{5.0}\right)^{1/4}=0.124\ \text{nm}.
$$

This is less than two rms orbital radii, so the assumed barrier lies where the electron clouds overlap. The formula still returns the same $k$, with a cross section of $0.0966$ nm², but its premise has failed.

Resonant exchange is the competing process. Let $c_1$ and $c_2$ be the amplitudes for the electron to be on its first atom or on the other nucleus. The two states have equal energy and are joined by a coupling $W(r)$:

$$
i\dot c_1=Wc_2,\qquad i\dot c_2=Wc_1.
$$

The combinations $c_\pm=c_1\pm c_2$ obey $i\dot c_\pm=\pm Wc_\pm$. Starting from $c_1=1$, $c_2=0$, they become $c_\pm=e^{\mp i\Phi}$ with $\Phi=\int W\,dt$. Therefore

$$
c_2=\tfrac12(e^{-i\Phi}-e^{i\Phi})=-i\sin\Phi,\qquad P=\sin^2\Phi.
$$

An electron bound by energy $I$ has a tail that falls mainly as $e^{-\kappa r}$ with $\kappa=\sqrt{2I}$. This suggests the model coupling $W=I\kappa r\,e^{-\kappa r}$, whose prefactor is an assumption and is not derived here. The value used for $I$ is the Hartree–Fock orbital energy, $16.09$ eV.

For a path that does not pass the barrier, the radial equation gives

$$
\Phi(b)=2\int_{r_0}^{\infty}\frac{W(r)\,dr}{v\sqrt{1-b^2/r^2+\alpha/(2Er^4)}},
$$

where $r_0$ is the outer turning point and the factor 2 counts the way in and the way out. This path follows the polarization attraction alone. The coupling also acts on the motion, because the combinations $c_\pm$ move in the potentials $V\pm W$. At the thermal $r_c$ the model gives $W\approx0.019$ eV, more than half of the attraction there, which equals $E=0.0329$ eV. This is too large for the first-order rule of Variation 1. The full minimum condition at this energy raises the capture coefficient of the attractive combination, $V-W$, by about 15 percent. In the other, $V+W$, the repulsion wins inside about $0.365$ nm. At $0.265$ nm the sum is already $+0.14$ eV, more than four times $E$, so the pair is turned back and not captured. With equal weights for the two combinations, the model's mean capture coefficient is only about $0.57$ of the Langevin value. This figure depends on the assumed prefactor: with half the coupling, $V+W$ also allows some capture, and the mean is about $0.78$. The thermal exchange results below use one common path and are therefore rough. As a test, the amplitudes were carried along a trajectory at the mean thermal speed with $b=0.689$ nm. The exchange probability was $0.6159$, equal to $\sin^2\Phi$ to the digits shown.

The exchange cross section outside the barrier is $\int_{b_c}^{\infty}2\pi b\sin^2\Phi\,db$. Relative to the capture cross section at the same energy, it is:

- $0.205$ at the mean thermal speed, and $0.153$ to $0.263$ when the coupling is halved or doubled;
- $4.15$ for the sheath ion, and $3.49$ to $4.85$ under the same changes.

These ratios change by a much smaller factor than the prefactor does, because the coupling falls exponentially. Doubling it moves the range of exchange outward by roughly $\ln2/\kappa$.

Inside the barrier $\Phi$ is assumed to be large and to vary rapidly, so that $\sin^2\Phi$ averages to one half. The total exchange cross section of the sheath ion is then $(4.15+0.5)\times0.0966\approx0.45$ nm². At the density found in (d) this gives a mean free path of $6.9$ mm, against $32$ mm from the capture formula. In this model exchange outweighs capture for the sheath ion. For thermal ions the same model gives a charge-transfer cross section of roughly $0.7$ of the Langevin capture value, so the two coefficients differ there as well.

**Comparison with a processing plasma.** A pressure of 10 mTorr and a gas near room temperature are rough typical values for low-pressure etching. Sheath ions commonly have ten to several hundred eV, so 10 eV is at the low end. In the sheath the assumption of slow ions fails: at 10 eV the model's exchange cross section is about 4.7 times the capture value at the same energy. If the gas is hotter at fixed pressure, $k$ stays the same in the Langevin model, while the density and the capture frequency fall as $1/T$.

The numerical output below lists most of the values used here.

## Calculated quantities

```
Polarizability volume, input: 1.64 A^3
Polarizability: 11.067 a.u.
Atomic mass of argon, input: 39.948 u
Reduced mass: 36410.4 electron masses
Capture coefficient: 0.10954 a.u.
Atomic unit of k: 6.12616e-09 cm^3/s
Capture coefficient: 6.711e-10 cm^3/s
Wrong k with full mass for mu: 4.745e-10 cm^3/s
k from trajectories at 0.5 x mean speed: 6.711e-10 cm^3/s
k from trajectories at 1.0 x mean speed: 6.711e-10 cm^3/s
k from trajectories at 2.0 x mean speed: 6.711e-10 cm^3/s
Gas temperature, input: 300 K
Pressure, input: 10 mTorr
Mean relative speed: 563.9 m/s
Relative energy at that speed: 0.0329 eV
Capture impact parameter b_c: 0.615 nm
Barrier radius r_c: 0.435 nm
Capture cross section: 1.190 nm^2
Gas density: 3.219e+14 cm^-3
Capture frequency: 2.160e+05 s^-1
Mean speed / capture frequency: 2.61 mm
HF/aug-cc-pVTZ polarizability: 1.547 A^3
Distance of far point charge: 1.588 nm
HF energy / polarization law, far charge: 1.0039
HF energy / polarization law at r_c: 1.071
k on HF potential / Langevin k, same alpha: 1.034
Angular momentum at b_c: 109.2 hbar
Change of k by partial-wave sum: -0.29 percent
HF rms radius of Ar 3p orbital: 0.096 nm
Relative energy where r_c = 2 rms radii: 0.86 eV
Sheath ion energy, input: 10 eV
Relative energy in sheath: 5.0 eV
Formal r_c in sheath: 0.124 nm
Formal capture cross section in sheath: 0.0966 nm^2
HF orbital ionization energy: 16.09 eV
Impact parameter of exchange test: 0.689 nm
Swap probability, propagated: 0.6159
Swap probability, sin^2 formula: 0.6159
Exchange outside barrier / capture cross section:
  coupling x 0.5: thermal 0.153, sheath 3.49
  coupling x 1.0: thermal 0.205, sheath 4.15
  coupling x 2.0: thermal 0.263, sheath 4.85
Sheath mean free path, formal capture: 32.2 mm
Sheath mean free path, exchange model: 6.9 mm
```
